# Growth per Cycle of Hemispherical Islands Meeting on a Square Grid: a program that tests the result

```python
"""
Result under test: equal hemispheres nucleated together on a square grid and
growing radially by equal small increments have their largest growth per cycle
at first contact, where it is pi/2 times the continuous-film value.

Symbols: spacing b = distance between nearest nuclei (unit of length in the
functions), r = island radius, increment d = radial growth in one cycle,
thickness H = film volume per substrate area, growth ratio g = dH/dr
(growth per cycle divided by its continuous-film value d).
m = number of nearest neighbours: 3 honeycomb, 4 square, 6 triangular grid.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

rng = np.random.default_rng(12345)
pi = np.pi


def film_thickness(r, m=4):
    """Volume under the sphere over its regular m-sided cell, per cell area."""
    wall = 0.5
    end = pi / m
    cell_area = m * wall**2 * np.tan(end)

    def wedge(phi):
        reach = min(r, wall / np.cos(phi))
        return (r**3 - max(r * r - reach * reach, 0.0)**1.5) / 3

    kink = None
    if wall < r < wall / np.cos(end):
        kink = [np.arccos(wall / r)]
    value = quad(wedge, 0, end, points=kink, epsabs=1e-11, epsrel=1e-11)[0]
    return 2 * m * value / cell_area


def growth_ratio(r, m=4, h=2e-5):
    """Numerical derivative of the integrated film volume."""
    return (film_thickness(r + h, m) - film_thickness(r - h, m)) / (2 * h)


def cap_formula(r, m=4):
    """Hemisphere area less m half-caps, per cell area (caps not overlapping)."""
    cell_area = m * 0.25 * np.tan(pi / m)
    return (2 * pi * r**2 - m * pi * r * max(r - 0.5, 0.0)) / cell_area


# --- Exposed-area formulas against differentiated volume -------------------
for m, radii in ((4, (0.2, 0.4, 0.55, 0.65, 0.70)),
                 (3, (0.3, 0.6, 0.75, 0.9)),
                 (6, (0.3, 0.52, 0.56))):
    for r in radii:
        assert abs(growth_ratio(r, m) - cap_formula(r, m)) < 1e-4

# --- Position, height and uniqueness of the maximum on the square grid -----
scan = np.linspace(0.30, 2.00, 171)
curve = np.array([growth_ratio(r) for r in scan])
top = int(np.argmax(curve))
assert abs(scan[top] - 0.5) < 1e-9
# the central difference straddles a kink at contact, hence this tolerance
assert abs(curve[top] - pi / 2) < 1e-4
assert np.all(np.diff(curve[:top + 1]) > 0)
assert np.all(np.diff(curve[top:]) < 0)

# --- Thick-film limits -----------------------------------------------------
assert abs(film_thickness(5.0) - (5.0 - 1 / 60)) < 1e-4
assert abs(growth_ratio(5.0) - (1 + 1 / 300)) < 1e-4

# --- Other grids: what happens just after contact --------------------------
assert growth_ratio(0.52, 3) > growth_ratio(0.50, 3) + 0.01
assert growth_ratio(0.52, 6) < growth_ratio(0.50, 6) - 0.01
honey = minimize_scalar(lambda r: -growth_ratio(r, 3, 1e-3),
                        bounds=(0.4, 1.5), method="bounded")
assert abs(honey.x - 0.75) < 0.01
assert abs(growth_ratio(0.5, 6) - pi / np.sqrt(3)) < 1e-3


# --- Finite cycles: direct search for the largest one ----------------------
def cycle_ratios(step, last_radius=1.1):
    count = int(last_radius / step)
    heights = np.array([film_thickness(n * step) for n in range(count + 1)])
    return np.diff(heights) / step


for step in (0.01, 0.013, 0.03, 0.047):
    ratios = cycle_ratios(step)
    largest = int(np.argmax(ratios)) + 1
    contact = int(np.ceil(0.5 / step - 1e-9))
    assert largest in (contact, contact + 1)
    assert 0 < pi / 2 - ratios.max() <= 14 * pi / 3 * step**2

# --- Worked example: rough values for atomic layer deposition of LiF -------
spacing = 10.0       # nm
increment = 0.1      # nm per cycle
lattice = 0.40       # nm, rough
delta = increment / spacing
ratios = cycle_ratios(delta)
largest = int(np.argmax(ratios)) + 1
assert largest == 51
assert abs(pi / 2 - ratios.max() - 2 * pi / 3 * delta**2) < 1e-7
contact_thickness = film_thickness(0.5) * spacing
assert abs(contact_thickness - pi * spacing / 12) < 1e-7
closure_radius = spacing / np.sqrt(2)
radius_one_percent = brentq(lambda r: growth_ratio(r) - 1.01, 1.0, 6.0)

# --- Sampling of large periodic areas --------------------------------------
samples = 400000
side = 200
axis = np.arange(side) + 0.5
ordered = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
scattered = rng.random((side * side, 2)) * side


def nearest_distance(sites, norm):
    points = rng.random((samples, 2)) * side
    return cKDTree(sites, boxsize=side).query(points, p=norm)[0]


def sampled_ratio(distance, r, shape, h=0.02):
    def mean_height(q):
        if shape == "sphere":
            return np.sqrt(np.clip(q * q - distance**2, 0, None)).mean()
        return q * np.mean(distance < q)
    return (mean_height(r + h) - mean_height(r - h)) / (2 * h)


def random_spheres(r):
    x = np.sqrt(pi) * r
    return 2 * x * dawsn(x)


def random_cubes(r):
    u = 4 * r * r
    return 1 + (2 * u - 1) * np.exp(-u)


# tolerances cover the statistical scatter of the sampling
dist = nearest_distance(scattered, 2)
for r in (0.4, 0.85, 1.3):
    assert abs(sampled_ratio(dist, r, "sphere") - random_spheres(r)) < 0.04
dist = nearest_distance(scattered, np.inf)
for r in (0.4, 0.61, 0.9):
    assert abs(sampled_ratio(dist, r, "cube") - random_cubes(r)) < 0.05
dist = nearest_distance(ordered, np.inf)
for r in (0.3, 0.4, 0.45):
    assert abs(sampled_ratio(dist, r, "cube") - 12 * r * r) < 0.05
assert abs(sampled_ratio(dist, 0.7, "cube") - 1) < 1e-6

best_spheres = minimize_scalar(lambda r: -random_spheres(r),
                               bounds=(0.3, 2), method="bounded")
best_cubes = minimize_scalar(lambda r: -random_cubes(r),
                             bounds=(0.3, 2), method="bounded")
assert abs(-best_cubes.fun - (1 + 2 * np.exp(-1.5))) < 1e-6
cube_contact = 12 * 0.5**2

# --- Nucleation times spread over a number of cycles, square grid ----------
small = 40
axis = np.arange(small) + 0.5
sites = np.array(np.meshgrid(axis, axis)).reshape(2, -1).T
points = rng.random((samples, 2)) * small
near_dist, near_site = cKDTree(sites, boxsize=small).query(points, k=9)
near_sq = near_dist**2
window = 4
marks = np.arange(40, 93, window)


def windowed_ratios(delays):
    """Growth ratio averaged over successive windows of four cycles."""
    heights = []
    for cycle in marks:
        radius = np.clip((cycle - delays) * delta, 0, None)
        gap = np.clip(radius[near_site]**2 - near_sq, 0, None)
        heights.append(np.sqrt(gap.max(axis=1)).mean())
    return np.diff(heights) / (window * delta)


spread = 20
delays = rng.random(small * small) * spread
together = windowed_ratios(np.zeros(small * small))
delayed = windowed_ratios(delays)
at_50 = int(np.where(marks == 48)[0][0])
assert abs(together.max() - pi / 2) < 0.03
early = 2 * pi * np.mean(((50 - delays) * delta)**2)
assert abs(delayed[at_50] - early) < 0.03
assert abs(delayed.max() - pi / 2) < 0.06
assert np.argmax(delayed) > at_50
late = int(np.argmax(delayed))

# --- Output ----------------------------------------------------------------
print("INPUTS (rough values, LiF deposition)")
print(f"spacing of nuclei b: {spacing:.1f} nm")
print(f"nucleus density: {1e14 / spacing**2:.2e} cm^-2")
print(f"increment d (continuous-film growth): {increment:.2f} nm/cycle")
print(f"d/b: {delta:.3f}")
print(f"LiF lattice constant, rough: {lattice:.2f} nm")
print(f"d in (100) layer spacings: {increment / (lattice / 2):.2f}")
print("SQUARE GRID, HEMISPHERES")
print(f"radius at first contact: {spacing / 2:.2f} nm")
print(f"contact at end of cycle: {0.5 / delta:.0f}")
print(f"island height at contact: {spacing / lattice:.0f} layers")
print(f"coverage at contact: {pi / 4:.4f}")
print(f"mean thickness at contact: {contact_thickness:.3f} nm")
print(f"pi/2: {pi / 2:.5f}")
print(f"growth ratio from volume at contact: {curve[top]:.4f}")
for n in (1, 10, 25, 40, 50, 51, 52, 60, 71, 100):
    print(f"cycle {n}: ratio {ratios[n - 1]:.5f}, "
          f"growth {ratios[n - 1] * increment:.6f} nm")
print(f"largest cycle: {largest}")
print(f"its shortfall from pi/2: {pi / 2 - ratios.max():.6f}")
print(f"bound on shortfall: {14 * pi / 3 * delta**2:.6f}")
print(f"radius when substrate is covered: {closure_radius:.3f} nm")
print(f"cycles to cover substrate: {closure_radius / increment:.1f}")
print(f"ratio when substrate is covered: {cap_formula(0.5**0.5):.4f}")
print(f"cycles until ratio falls to 1.01: {radius_one_percent / delta:.0f}")
print(f"thickness after 500 cycles: {film_thickness(5.0) * spacing:.3f} nm")
print("OTHER GRIDS, HEMISPHERES")
print(f"triangular, ratio at contact: {cap_formula(0.5, 6):.4f}")
print(f"honeycomb, ratio at contact: {cap_formula(0.5, 3):.4f}")
print(f"honeycomb, peak ratio: {-honey.fun:.4f}")
print(f"honeycomb, peak radius / b: {honey.x:.3f}")
print("NEGLECTED EFFECTS, SAME DENSITY AND INCREMENT")
print(f"random hemispheres, peak ratio: {-best_spheres.fun:.4f}")
print(f"random hemispheres, peak cycle: {best_spheres.x / delta:.0f}")
print(f"half-cubes aligned with square grid, ratio at contact: {cube_contact:.2f}")
print(f"random aligned half-cubes, peak ratio: {-best_cubes.fun:.4f}")
print(f"random aligned half-cubes, peak cycle: {best_cubes.x / delta:.0f}")
print(f"spread of nucleation times: {spread} cycles")
print(f"spread, ratio in cycles 49-52: {delayed[at_50]:.2f}")
print(f"spread, peak ratio (4-cycle mean): {delayed.max():.2f}")
print(f"spread, peak window: cycles {marks[late] + 1}-{marks[late + 1]}")
print("finished without a failed check")
```

Printed output:

```
INPUTS (rough values, LiF deposition)
spacing of nuclei b: 10.0 nm
nucleus density: 1.00e+12 cm^-2
increment d (continuous-film growth): 0.10 nm/cycle
d/b: 0.010
LiF lattice constant, rough: 0.40 nm
d in (100) layer spacings: 0.50
SQUARE GRID, HEMISPHERES
radius at first contact: 5.00 nm
contact at end of cycle: 50
island height at contact: 25 layers
coverage at contact: 0.7854
mean thickness at contact: 2.618 nm
pi/2: 1.57080
growth ratio from volume at contact: 1.5708
cycle 1: ratio 0.00021, growth 0.000021 nm
cycle 10: ratio 0.05676, growth 0.005676 nm
cycle 25: ratio 0.37720, growth 0.037720 nm
cycle 40: ratio 0.98039, growth 0.098039 nm
cycle 50: ratio 1.53959, growth 0.153959 nm
cycle 51: ratio 1.57059, growth 0.157059 nm
cycle 52: ratio 1.56933, growth 0.156933 nm
cycle 60: ratio 1.51404, growth 0.151404 nm
cycle 71: ratio 1.30681, growth 0.130681 nm
cycle 100: ratio 1.10387, growth 0.110387 nm
largest cycle: 51
its shortfall from pi/2: 0.000209
bound on shortfall: 0.001466
radius when substrate is covered: 7.071 nm
cycles to cover substrate: 70.7
ratio when substrate is covered: 1.3013
cycles until ratio falls to 1.01: 292
thickness after 500 cycles: 49.833 nm
OTHER GRIDS, HEMISPHERES
triangular, ratio at contact: 1.8138
honeycomb, ratio at contact: 1.2092
honeycomb, peak ratio: 1.3603
honeycomb, peak radius / b: 0.750
NEGLECTED EFFECTS, SAME DENSITY AND INCREMENT
random hemispheres, peak ratio: 1.2847
random hemispheres, peak cycle: 85
half-cubes aligned with square grid, ratio at contact: 3.00
random aligned half-cubes, peak ratio: 1.4463
random aligned half-cubes, peak cycle: 61
spread of nucleation times: 20 cycles
spread, ratio in cycles 49-52: 1.02
spread, peak ratio (4-cycle mean): 1.54
spread, peak window: cycles 65-68
finished without a failed check
```
